\section*{Threshold Error of a Linear-Regime Tangent under Mobility Attenuation}

\section{Problem}

The threshold voltage of a transistor can be read from its transfer curve, the drain current $I$ against the gate voltage $V_G$ at small drain voltage $V_D$. A tangent is drawn to the curve, its crossing with the voltage axis is noted, and $V_D/2$ is subtracted. This exercise asks what that procedure returns when the mobility falls with gate voltage and the contacts have resistance.

Consider an n-type transistor with a thin HfS$_2$ channel and a HfO$_2$ gate insulator. Above the true threshold $V_T$ the sheet charge is $C$ times the local overdrive $v$, the voltage between gate and channel in excess of $V_T$. The local mobility is $\mu_0/(1+\theta_0 v)$. Source and drain contacts have equal, constant resistances $R/2$. Define
\begin{equation}
u=V_G-V_T-\frac{V_D}{2},\qquad K=\frac{\mu_0CW}{L},
\end{equation}
where $W$ and $L$ are the channel width and length. The voltage $u$ is the mean of the overdrives at the two channel ends; for small $V_D$ it is close to the overdrive at mid-channel and to $V_G-V_T$.

The data are: insulator thickness $t=20$ nm and relative permittivity 18; $\mu_0=10$ cm$^2$/Vs; $W=L=1$ $\mu$m; $R=10$ k$\Omega$; $V_T=0.5$ V; $V_D=0.05$ V; temperature 300 K. The coefficient $\theta_0$ is such that the total attenuation coefficient $\theta$, found in part (a), is $0.1$ V$^{-1}$.

\begin{enumerate}
\item[(a)] Show that $I=KuV_D/(1+\theta u)$ and express $\theta$ through $\theta_0$, $K$ and $R$.
\item[(b)] Show that a tangent drawn at $u=2$ V places the extrapolated threshold 0.4 V below $V_T$. What does a straight line through two measured points give instead?
\item[(c)] Which carrier density and mobility would be inferred?
\item[(d)] Combine the current and its slope so that the true threshold and $\theta$ can be read from straight lines.
\item[(e)] How does the error change if the contact resistance depends on gate voltage, or if the device is heated to 400 K?
\item[(f)] Include the thermal distribution of the electrons. Where is the slope largest, and how large is the attenuation error of a tangent drawn there?
\end{enumerate}

\section{Solution}

\subsection*{(a) The current law}

Let $\phi(x)$ be the channel potential, increasing from source to drain, so that $v=V_G-V_T-\phi$. Taking $I$ positive, the current through any cross-section is
\begin{equation}
I=W\,\frac{\mu_0}{1+\theta_0v}\,Cv\,\frac{d\phi}{dx}.
\end{equation}
The current is the same at every $x$. Integrating over the length, with $d\phi=-dv$, gives
\begin{equation}
I=K\int_{v_D}^{v_S}\frac{v}{1+\theta_0v}\,dv .
\end{equation}
Each contact takes a voltage $IR/2$. The overdrives at the two channel ends are therefore
\begin{equation}
v_S=V_G-V_T-\frac{IR}{2},\qquad v_D=V_G-V_T-V_D+\frac{IR}{2}.
\end{equation}
Their mean is $u$, because the contact drops cancel, and their difference is $h=V_D-IR$.

Expand the integrand $f(v)=v/(1+\theta_0v)$ about $u$. The linear term integrates to zero over an interval centred on $u$, so that
\begin{equation}
\int_{v_D}^{v_S} f\,dv=f(u)h+\frac{f''(u)h^3}{24}+\dots,\qquad f''=-\frac{2\theta_0}{(1+\theta_0v)^3}.
\end{equation}
The relative size of the second term is $\theta_0h^2/[12u(1+\theta_0u)^2]$, of order $10^{-6}$ for the present data. Dropping it leaves
\begin{equation}
I=\frac{Ku\,(V_D-IR)}{1+\theta_0u}.
\end{equation}
Multiply by the denominator and collect the terms in $I$:
\begin{equation}
I\,(1+\theta_0u+KRu)=KuV_D .
\end{equation}
Hence
\begin{equation}
I=\frac{KuV_D}{1+\theta u},\qquad \theta=\theta_0+KR. \label{law}
\end{equation}
A constant contact resistance thus acts on the current just as mobility attenuation does. As the channel becomes more conducting, a larger share of $V_D$ falls across the contacts.

The capacitance is $C=18\,\epsilon_0/(20\ \mathrm{nm})=0.797$ $\mu$F/cm$^2$. With $W=L$, $K=10\times0.797=7.97$ $\mu$A/V$^2$. The contacts contribute $KR=0.0797$ V$^{-1}$, which leaves $\theta_0=0.0203$ V$^{-1}$ for the mobility. Most of the attenuation in this device comes from its contacts.

\subsection*{(b) The tangent}

At fixed $V_D$, $u$ and $V_G$ differ by a constant, so the slope is $g=dI/dV_G=dI/du$. The quotient rule gives
\begin{equation}
g=KV_D\,\frac{(1+\theta u)-\theta u}{(1+\theta u)^2}=\frac{KV_D}{(1+\theta u)^2}.
\end{equation}
Dividing (\ref{law}) by this slope,
\begin{equation}
\frac{I}{g}=u(1+\theta u). \label{ratio}
\end{equation}
The tangent reaches zero current a distance $I/g$ to the left of the point of contact, at
\begin{equation}
u_0=u-\frac{I}{g}=-\theta u^2 .
\end{equation}
On the gate-voltage axis this is $V_T+V_D/2-\theta u^2$. After subtraction of $V_D/2$, the extrapolated threshold is
\begin{equation}
V_{\rm ext}=V_T-\theta u^2. \label{main}
\end{equation}
For $\theta=0.1$ V$^{-1}$ and $u=2$ V the error is $-0.1\times2^2=-0.4$ V, as was to be shown.

In the example, $I=7.97\times2\times0.05/1.2=0.664$ $\mu$A and $g=7.97\times0.05/1.44=0.277$ $\mu$A/V. Their ratio is 2.4 V, although the overdrive is 2 V. The tangent meets the axis at $V_G=0.125$ V, and the extrapolated threshold is 0.100 V instead of 0.5 V.

The sign follows from the curvature,
\begin{equation}
\frac{d^2I}{du^2}=-\frac{2\theta KV_D}{(1+\theta u)^3}<0 .
\end{equation}
The curve bends downward, so its tangent lies above it. At $u=0$, where the current law gives zero, the tangent still has the height $I-gu=g\theta u^2$. A line of slope $g$ needs a further distance $\theta u^2$ to come down to the axis.

At fixed $\theta$ and small $V_D$, the error depends on neither $K$ nor $V_D$. In this model, with its sharp threshold, it vanishes quadratically as the point of contact approaches threshold. Relative to the overdrive it is $\theta u$, here 20 per cent, and it equals the whole overdrive when $\theta u=1$. For $\theta u\gg1$ the current saturates at $KV_D/\theta$. If the contacts supply all of $\theta$, this limit is $V_D/R$: the contacts alone then set the current.

The meaning of ``2 V overdrive'' matters slightly. If it is counted from $V_T$, so that $V_G-V_T=2$ V, then $u=1.975$ V and the error is $-0.390$ V. The two readings agree as $V_D\to0$.

Now draw a straight line through the points $u=a$ and $u=b$. Its slope is
\begin{align}
s&=\frac{KV_D}{b-a}\left(\frac{b}{1+\theta b}-\frac{a}{1+\theta a}\right)\nonumber\\
&=\frac{KV_D}{b-a}\,\frac{b+\theta ab-a-\theta ab}{(1+\theta a)(1+\theta b)}
=\frac{KV_D}{(1+\theta a)(1+\theta b)} .
\end{align}
The line crosses zero at
\begin{equation}
a-\frac{I(a)}{s}=a-a(1+\theta b)=-\theta ab .
\end{equation}
This becomes the tangent result when $b\to a$. Points at 1.5 V and 2.5 V give $-0.375$ V. The error is a little smaller than for the tangent at their midpoint, because the product of two unequal numbers is less than the square of their mean.

\subsection*{(c) Inferred density and mobility}

The true density at mid-channel is $n=Cu/q=9.95\times10^{12}$ cm$^{-2}$, where $q$ is the elementary charge. Someone using $V_{\rm ext}$ would take the overdrive to be $u+\theta u^2=2.4$ V and find $1.19\times10^{13}$ cm$^{-2}$. The density is overestimated by the factor $1+\theta u=1.2$.

Two apparent mobilities can be formed, one from the current with the true overdrive and one from the slope:
\begin{align}
\mu_I&=\frac{IL}{WCV_Du}=\frac{\mu_0}{1+\theta u}=8.33\ \mathrm{cm^2/Vs},\\
\mu_g&=\frac{gL}{WCV_D}=\frac{\mu_0}{(1+\theta u)^2}=6.94\ \mathrm{cm^2/Vs}.
\end{align}
Both contain the contact drop. The channel mobility itself is $\mu_0/(1+\theta_0u)$, which is only about 4 per cent below $\mu_0$.

If the extrapolated threshold is used in the first formula, $u$ is replaced by $I/g$, and $\mu_I$ turns into $\mu_g$ identically. Agreement between the two mobilities obtained in this way is therefore no evidence that the threshold is right.

\subsection*{(d) Two straight lines}

The attenuation factor enters $I$ once and $g$ twice. Dividing the current by the square root of the slope removes it:
\begin{equation}
\frac{I}{\sqrt g}=\frac{KuV_D}{1+\theta u}\,\frac{1+\theta u}{\sqrt{KV_D}}=\sqrt{KV_D}\;u. \label{yline}
\end{equation}
Plotted against $V_G$, this is a straight line that crosses zero at $V_T+V_D/2$. Its squared slope is $KV_D$. With the origin of $u$ now known, plot
\begin{equation}
\frac{1}{\sqrt g}=\frac{1+\theta u}{\sqrt{KV_D}}
\end{equation}
against $u$. The slope of this second line divided by its value at $u=0$ is $\theta$.

These lines do not separate $\theta_0$ from $KR$. Devices of different length can do so if they share the same $\mu_0$, $\theta_0$, $C$, $W$ and $R$: since $K\propto1/L$, a plot of $\theta$ against $K$ then has slope $R$ and intercept $\theta_0$.

Both lines rest on the sharp threshold of the current law. With the thermal distribution of part (f), fits between about 1 and 3 V above threshold return $\theta=0.093$ V$^{-1}$ instead of 0.100 V$^{-1}$, and the length plot returns $\theta_0=0.016$ V$^{-1}$ instead of 0.020 V$^{-1}$. Points farther above threshold reduce these errors.

\subsection*{(e) Variable contacts and temperature}

A gate that also covers the contact regions can lower their resistance. As a simple case take $R(u)=R_\infty+b/u$. The contact drops still cancel in the mean overdrive, and the steps of part (a) give
\begin{equation}
I=\frac{KuV_D}{1+Kb+\theta u},\qquad \theta=\theta_0+KR_\infty .
\end{equation}
Divide numerator and denominator by $1+Kb$. The original law returns with $K$ and $\theta$ both reduced by this factor, so the threshold error is
\begin{equation}
V_{\rm ext}-V_T=-\frac{\theta u^2}{1+Kb}.
\end{equation}
Keep $R_\infty=10$ k$\Omega$ and choose $b=10$ k$\Omega\,$V, so that the contact resistance at 2 V rises from 10 to 15 k$\Omega$. Then $Kb=0.0797$ and the error is $-0.370$ V. The contacts are worse, yet the error is smaller, because the added term scales the current down without adding to the term proportional to $u$. The line (\ref{yline}) remains straight and still gives the true threshold, but it returns the reduced $K$. Its straightness does not prove that the contact resistance is constant.

A stronger gate dependence can reverse the sign. Write the current as $KuV_D/D(u)$, with $D'=dD/du$. Then $g=KV_D(D-uD')/D^2$, and
\begin{equation}
u-\frac{I}{g}=u-\frac{uD}{D-uD'}=-\frac{u^2D'}{D-uD'} .
\end{equation}
For a rising current the denominator is positive. The extrapolated threshold lies below $V_T$ if $D$ increases with $u$, and above it if $D$ decreases. For $R=R_\infty+\beta/u^2$ one has $D=1+\theta u+K\beta/u$ and $D'=\theta-K\beta/u^2$, so the error is positive when $K\beta>\theta u^2$. The result (\ref{main}) therefore needs contacts whose resistance is nearly constant around the point of contact.

For the heated device, suppose that $\mu_0$ falls as $T^{-1.5}$ while $\theta_0$, $R$ and $C$ stay fixed. Then $K$ is multiplied by $(300/400)^{1.5}$, and
\begin{equation}
\theta=0.0203+0.0797\left(\frac{300}{400}\right)^{1.5}=0.072\ \mathrm{V^{-1}} .
\end{equation}
The error at $u=2$ V becomes $-0.288$ V, relative to the true threshold at 400 K. A less conducting channel leaves a smaller share of the voltage to the contacts. An extrapolated threshold can thus move with temperature even when the true one does not.

\subsection*{(f) Thermal distribution and peak slope}

Let $D_2$ be the density of states per area and energy, constant for parabolic bands in two dimensions. With the Fermi level $E_F$ measured from the band edge,
\begin{equation}
n=D_2\int_0^\infty\frac{dE}{1+e^{(E-E_F)/kT}}=D_2kT\ln\!\left(1+e^{E_F/kT}\right).
\end{equation}
Solving for the Fermi level gives $E_F=kT\ln(e^r-1)$ with $r=n/(D_2kT)$. Let $y=qn/C$ be the charge expressed as a voltage. For $V_D\to0$ the gate must supply both the insulator voltage and the Fermi-level shift:
\begin{equation}
V_G=V_0+y+\frac{E_F}{q},\qquad
\frac{dV_G}{dy}=1+\frac{C}{q^2D_2}\,\frac{1}{1-e^{-r}}, \label{stat}
\end{equation}
where $V_0$ is a constant. The charge no longer starts at a sharp threshold. A natural reference is the voltage at which the tangent to the charge curve, drawn at the same gate voltage, reaches zero; it lies $y/y'$ to the left, with $y'=dy/dV_G$. The current $KV_Dy/(1+\theta y)$ has the slope $KV_Dy'/(1+\theta y)^2$, so its tangent reaches zero $y(1+\theta y)/y'$ to the left. The difference is the attenuation error,
\begin{equation}
-\frac{\theta y^2}{y'} .
\end{equation}

For HfS$_2$ take three equivalent valleys with rough masses 0.25 and 2.5 electron masses along their axes. Then $D_2=6m_d/(2\pi\hbar^2)$, where 6 counts spin and valleys and $m_d$ is the geometric mean of the two masses. This gives $q^2D_2=159$ $\mu$F/cm$^2$, about 200 times $C$. At $y=2$ V, $E_F=-19$ meV, only $0.75\,kT$ below the band edge. The electrons are at the onset of degeneracy: states at the edge are 32 per cent occupied, and with half this density of states $E_F$ would lie just inside the band. The result below hardly depends on this, staying between $-0.405$ and $-0.409$ V when $D_2$ is scaled by a factor from $1/3$ to 5. Equation (\ref{stat}) gives $y'=0.985$, and the error is $-0.406$ V instead of $-0.400$ V.

Near threshold $r$ is small, $1-e^{-r}\approx r$, and (\ref{stat}) becomes $dV_G/dy\approx1+a/y$ with $a=kT/q$. The slope of the current is then proportional to $[(1+a/y)(1+\theta y)^2]^{-1}$. Setting the derivative of the logarithm of the bracket to zero,
\begin{equation}
-\frac{a}{y(y+a)}+\frac{2\theta}{1+\theta y}=0 .
\end{equation}
For $a\ll y$ and $\theta y\ll1$ this reduces to
\begin{equation}
y_{\rm peak}\approx\sqrt{\frac{kT}{2q\theta}},\qquad
\theta y_{\rm peak}^2\approx\frac{kT}{2q}.
\end{equation}
The estimate is 0.360 V; numerical maximisation of the slope with the full relation (\ref{stat}) gives 0.353 V. The attenuation error there is $-13$ mV, thirty times smaller than at 2 V. To leading order it does not depend on $\theta$: stronger attenuation moves the peak closer to threshold by just the amount needed.

The reference itself also moves. The charge tangent reaches zero at $V_0+E_F/q-(y/q)\,dE_F/dy\approx V_0+a\ln r-a$, which rises by $a\ln(2/0.353)$, or 45 mV, between the peak and 2 V. A threshold quoted to better than some tens of millivolts therefore needs a statement of how it is defined.

The peak estimate assumes that the attenuation law holds down to threshold. If the mobility instead rises with density there, for instance because the electrons screen charged impurities, the peak moves and the estimate fails.

\section{The model beside a real device}

The permittivity, mobility, masses and contact resistance are rough values, and mobilities of thin HfS$_2$ vary widely between samples. The 2 V of overdrive corresponds to an insulator field of $2\ \mathrm V/20\ \mathrm{nm}=1$ MV/cm, against a rough breakdown field of 4 MV/cm. Since the contacts take part of $V_D$, the mean lateral field in the channel is below $V_D/L=500$ V/cm, and the mean drift velocity is below 0.5 per cent of a rough saturation velocity of $10^6$ cm/s. Leakage through defects in the insulator is left out.

The result rests on the assumed mobility law, on constant contacts and on a fixed threshold. If the mobility rises with gate voltage over the working range, the error can change sign: a local mobility proportional to $v^{0.3}$, equal to $\mu_0$ at 2 V, gives $+0.22$ V with the same contacts. The contact variation in part (e) changed the error by 0.03 V, and a stronger one can change its sign. Electrons trapped in the insulator close to the channel, at a density $N=5\times10^{11}$ cm$^{-2}$, raise the threshold by $qN/C=0.10$ V. If their number stays fixed during the sweep, the whole curve shifts, and the error at the same $u$ is unchanged. If it changes during the sweep, the curve is also stretched or distorted, and the lines of part (d) need not return the true $K$ and $\theta$, even when they are straight.

Numerical values quoted here were computed with a short program.
